# How coherency strain narrows the spinodal of an epitaxial alloy film

## Result and regime

Consider an alloy film coherent with a thick substrate. Let $x$ be the composition, $f(x)$ the free energy per mixed site of the stress-free homogeneous alloy, and $v$ the volume per site. A small composition modulation has the free-energy curvature

$$
D=f''(x)+2BR,\qquad B=vY\eta^2,\qquad Y=\frac{E}{1-\nu}. \tag{1}
$$

Here $\eta=d\ln a/dx$ is the relative change of the lattice parameter $a$ with composition, $E$ is Young's modulus and $\nu$ is Poisson's ratio. The film is unstable to the modulation when $D<0$. The factor $R$ is the fraction of the bulk coherency energy that remains after relaxation at the free surface. It obeys

$$
\frac{1-\nu}{2}\le R\le 1,
\qquad\text{so}\qquad
vE\eta^2\le 2BR\le 2vY\eta^2. \tag{2}
$$

The added curvature is positive. For a regular solution it narrows the unstable interval, and removes it at temperature $T$ when $\Omega-BR\le 2k_BT$, where $\Omega$ is the interaction energy.

Equations (1) and (2) assume linear elasticity, a lattice parameter linear in $x$, equal and composition-independent isotropic moduli in film and substrate, and a flat free surface. Cubic crystals and variable moduli are treated below. Dislocations, surface undulation and growth kinetics are outside the model.

## Chemical part

In the mean-field regular solution,

$$
f=\Omega x(1-x)+k_BT[x\ln x+(1-x)\ln(1-x)].
$$

The first derivative of the bracket is $\ln x-\ln(1-x)$ and the second is $1/x+1/(1-x)=1/[x(1-x)]$. Hence

$$
f''=\frac{k_BT}{x(1-x)}-2\Omega. \tag{3}
$$

$\Omega$ must be defined between stress-free homogeneous crystals. It then already contains the energy of unequal bonds inside the random alloy. The coherency energy is the further cost of forcing regions of different mean composition to share one lattice, so nothing is counted twice.

## Layers parallel to the substrate

First let the composition vary only along the growth direction. Each layer has the in-plane strain $e=\eta(x_s-x)$, where $x_s$ is the composition whose stress-free lattice matches the substrate. For a cubic (001) film with normal strain $\epsilon_z$, the elastic energy density is

$$
w=(C_{11}+C_{12})e^2+2C_{12}e\epsilon_z+\tfrac12C_{11}\epsilon_z^2 .
$$

The free surface makes the normal stress vanish: $\partial w/\partial\epsilon_z=0$, so $\epsilon_z=-2C_{12}e/C_{11}$. Substitution gives

$$
w=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e^2=Ye^2. \tag{4}
$$

This $Y$ equals $E/(1-\nu)$ with the cube-axis constants

$$
\nu=\frac{C_{12}}{C_{11}+C_{12}},\qquad
E=\frac{(C_{11}-C_{12})(C_{11}+2C_{12})}{C_{11}+C_{12}}.
$$

Since $vw=B(x-x_s)^2$, its second derivative is $2B$, and $R=1$ for layers. The substrate composition $x_s$ changes the value and slope of the energy but not its curvature. In this harmonic model, choosing another substrate therefore does not move the spinodal.

The statement changes if $Y$ or the lattice slope depends on $x$. Differentiating $w=Y(x)e(x)^2$ twice gives

$$
w''=2Ye'^2+4Y'ee'+2Yee''+Y''e^2 .
$$

Only the first term has a guaranteed sign. For a linear lattice parameter and a linear modulus, $e'=-\eta$ and $e''=Y''=0$, so

$$
w''=2\eta^2[Y+2Y'(x-x_s)]. \tag{5}
$$

Positive curvature then requires $Y+2Y'(x-x_s)>0$. This always holds at lattice match, but can fail for a strongly misfitting film that softens quickly with composition.

## Lateral modulation: the bulk cost

Now let $z$ measure depth from the free surface into the material, and take

$$
x(\mathbf r)=\bar x+\delta\,g(z)\cos kx_1,\qquad 0\le z\le h,
$$

where $x_1$ is a lateral coordinate, $\delta$ the amplitude and $h$ the film thickness. The stress-free strain is $\epsilon_0\delta_{ij}$, with $\epsilon_0=e_0g\cos kx_1$ and $e_0=\eta\delta$. A uniform mean misfit can be omitted: with constant moduli, its cross term with the modulation averages to zero over $x_1$.

Begin with an infinite body and write the displacement as $\mathbf u=\nabla\phi$. With Lamé constants $\lambda$ and $\mu$, the stress is

$$
\sigma_{ij}=2\mu\phi_{,ij}+\delta_{ij}\left[\lambda\nabla^2\phi-(3\lambda+2\mu)\epsilon_0\right].
$$

Its divergence vanishes if $(\lambda+2\mu)\nabla^2\phi=(3\lambda+2\mu)\epsilon_0$, which is

$$
\nabla^2\phi=m\epsilon_0,\qquad m=\frac{1+\nu}{1-\nu}. \tag{6}
$$

Eliminating $\epsilon_0$ from the stress gives $\sigma_{ij}=2\mu(\phi_{,ij}-\delta_{ij}\nabla^2\phi)$, whose trace is $-4\mu m\epsilon_0$.

The elastic energy is $\frac12\int\sigma_{ij}(u_{i,j}-\epsilon_0\delta_{ij})dV$. The part with $u_{i,j}$ vanishes after integration by parts, because the body is in equilibrium and its boundaries do no work. Therefore

$$
W=-\frac12\int\epsilon_0\sigma_{ii}\,dV. \tag{7}
$$

In the infinite body this is $2\mu m\int\epsilon_0^2dV=Y\int\epsilon_0^2dV$, since $2\mu m=E/(1-\nu)$. The bulk cost is the same for every direction of the wavevector. Averaging $\cos^2kx_1$ gives $\frac12Ye_0^2\int_0^hg^2dz$ per unit area.

## Lateral modulation: relaxation at the surface

Put $\phi=F(z)\cos kx_1$. Equation (6) becomes $F''-k^2F=me_0g$, and the solution that decays on both sides is

$$
F(z)=-\frac{me_0}{2k}\int_0^he^{-k|z-z'|}g(z')dz'.
$$

At $z=0$ this gives $F=A$ and $F'=kA$, with

$$
A=-\frac{me_0G}{2k},\qquad G=\int_0^he^{-kz}g(z)dz.
$$

The infinite-body solution thus leaves the tractions

$$
\sigma_{zz}=2\mu k^2A\cos kx_1,\qquad
\sigma_{1z}=-2\mu k^2A\sin kx_1
$$

on the plane that should be free. They are cancelled by a stress field without stress-free strain, taken from the Airy function $\psi=(p+qz)e^{-kz}\cos kx_1$. With $\sigma_{zz}=\psi_{,11}$ and $\sigma_{1z}=-\psi_{,1z}$, its surface values are

$$
\sigma_{zz}=-k^2p\cos kx_1,\qquad
\sigma_{1z}=k(q-kp)\sin kx_1 .
$$

Cancellation requires $p=2\mu A$ and $q-kp=2\mu kA$, hence $q=4\mu kA$.

The sum $\sigma_{11}+\sigma_{zz}$ of this field is $\nabla^2\psi=-2kq\,e^{-kz}\cos kx_1$. Plane strain adds the third normal stress, which is $\nu$ times that sum. The full trace is

$$
-8(1+\nu)\mu k^2A\,e^{-kz}\cos kx_1
=4(1+\nu)\mu kme_0G\,e^{-kz}\cos kx_1 .
$$

Inserting it into (7), with $\frac12$ from the average over $x_1$ and $\mu m=Y/2$, gives an energy change of $-\frac12(1+\nu)Yke_0^2G^2$ per area. The total is

$$
W=\frac12Y\eta^2\delta^2\left[\int_0^hg^2dz-(1+\nu)kG^2\right]. \tag{8}
$$

Division by the bulk cost defines

$$
R=1-(1+\nu)\frac{kG^2}{\int_0^hg^2dz}. \tag{9}
$$

The chemical energy per site changes by $\frac12f''\delta^2\langle g^2\cos^2kx_1\rangle$, and the elastic energy by $BR\delta^2\langle g^2\cos^2kx_1\rangle$. Their sum is $\frac12D\delta^2\langle g^2\cos^2kx_1\rangle$, with $D$ as in (1).

## Bounds and limiting profiles

The Cauchy–Schwarz inequality gives

$$
G^2\le\int_0^hg^2dz\int_0^he^{-2kz}dz
=\frac{1-e^{-2kh}}{2k}\int_0^hg^2dz ,
$$

with equality for $g\propto e^{-kz}$. The cheapest profile therefore has

$$
R_{\min}=1-\frac{1+\nu}{2}\left(1-e^{-2kh}\right). \tag{10}
$$

For $kh\gg1$ this tends to $(1-\nu)/2$. For $kh\ll1$ it tends to 1, because the substrate pins a film much thinner than the lateral period. A depth-uniform modulation has $G=(1-e^{-kh})/k$, so

$$
R_{\rm uniform}=1-(1+\nu)\frac{(1-e^{-kh})^2}{kh}. \tag{11}
$$

This tends to 1 in both limits: a thin film is pinned, and in a thick film the surface relaxes a small fraction of the depth.

Equation (10) was compared with a finite-element minimization of the elastic energy that assumes neither the potential nor the profile. For $\nu=0$, $0.2$, $0.4$ and $kh=0.3$, $1.5$, $5$, the lowest cost divided by $Y$ agreed with (10) within 0.002.

The thick-film limit has a simple mechanical meaning. For $g=e^{-kz}$ in a half-space, take

$$
u_1=\frac{(1+\nu)e_0}{k}e^{-kz}\sin kx_1,\qquad
u_z=-\frac{(1+\nu)e_0}{k}e^{-kz}\cos kx_1 .
$$

Both normal strains in the $(x_1,z)$ plane are $(1+\nu)\epsilon_0$, and the shear strain is zero. After subtraction of $\epsilon_0$, the elastic strains are $\nu\epsilon_0$, $\nu\epsilon_0$ and $-\epsilon_0$. This is uniaxial stress along the remaining lateral direction, with energy density $\frac12E\epsilon_0^2$. The surface can relieve two directions but not the third, which gives $R=E/(2Y)=(1-\nu)/2$.

For a cubic crystal, $C_{44}$ multiplies a non-negative sum of squared shear strains. Raising it at fixed $C_{11}$ and $C_{12}$ cannot lower the energy of any displacement field, and so cannot lower the minimum. If $2C_{44}\ge C_{11}-C_{12}$, the isotropic result with cube-axis $E$ and $\nu$ is a lower bound for a (001) film. For a [100] modulation in a half-space the bound is reached, because the field above has no shear in the cube axes.

## Unstable interval

With $\Omega_{\rm eff}=\Omega-BR$, the condition $D=0$ reads $x(1-x)=k_BT/(2\Omega_{\rm eff})$. If $\Omega_{\rm eff}>2k_BT$, its roots are

$$
x_\pm=\frac12\left[1\pm\sqrt{1-\frac{2k_BT}{\Omega_{\rm eff}}}\right],
\qquad T_c=\frac{\Omega_{\rm eff}}{2k_B}. \tag{12}
$$

The interval closes at $x=1/2$. If $\Omega_{\rm eff}\le0$, the mode is stable at every positive temperature.

A stronger statement follows when $f''+2BR_0>0$ for all $x$, with $R_0=(1-\nu)/2$. The linear elastic energy of any coherent composition field is at least $BR_0\langle(x-\bar x)^2\rangle$ per site, apart from terms fixed by the mean composition. Because $f+BR_0(x-\bar x)^2$ is then convex, its average is at least its value at $\bar x$. Within the model the homogeneous film is therefore stable against coherent decomposition of any amplitude.

## Worked example

The parameters are round values in the regime of GaAs–GaSb alloys, rough typical values rather than measured results: $\Omega=0.17$ eV, $\eta=0.075$, $a=0.59$ nm, and $C_{11},C_{12},C_{44}=105,48,52$ GPa. The film is 10 nm thick and the lateral period is 40 nm.

The site volume is $v=a^3/4=0.0513$ nm³. The cube-axis constants are $\nu=0.314$, $E=74.9$ GPa and $Y=109.1$ GPa, so

$$
B=0.0513\times109.1\times(0.075)^2\ \text{GPa nm}^3=0.197\ \text{eV}.
$$

With $kh=2\pi\times10/40=1.571$, equation (10) gives

$$
R_{\min}=1-\frac{1.3137}{2}(1-e^{-3.1416})=0.372 .
$$

Equation (11) gives $R_{\rm uniform}=0.475$. Below, "cheapest lateral mode" means the cheapest depth profile at the 40 nm period; shorter periods in the same film approach the thick-film limit, because (10) depends only on $kh$. For this mode, $\Omega_{\rm eff}=0.170-0.197\times0.372=0.097$ eV and $T_c=562$ K. The mean-field results at fixed $\Omega$ are:

| Mode | $R$ | $T_c$ (K) | Unstable $x$, 500 K |
|---|---:|---:|---:|
| No coherency strain | 0 | 986 | 0.15–0.85 |
| Layers | 1 | none | none |
| Uniform lateral | 0.475 | 444 | none |
| Cheapest lateral | 0.372 | 562 | 0.33–0.67 |
| Thick-film limit | 0.343 | 595 | 0.30–0.70 |

At 750 K, a rough growth temperature, the interval without coherency strain is 0.255–0.745. All the strained modes in the table are stable there. Since 750 K exceeds the thick-film limit of 595 K, the convexity argument also applies.

The 500 K boundary was tested by summing the chemical and numerical elastic energies of a film with $\delta=0.01$ and $g=e^{-kz}$. The energy change was negative 0.01 in composition inside each predicted edge and positive 0.01 outside it.

At fixed $\Omega$, $v$ and $Y$, layers are stable at all temperatures for $\eta\ge\sqrt{\Omega/(vY)}=0.070$. Stability against every lateral mode requires $\eta\ge0.119$, from the same expression divided by $\sqrt{R_0}$. These thresholds do not describe a series of real alloys, in which $\Omega$ also changes with lattice mismatch.

## Size of the neglected effects

**Anisotropy.** With the stated $C_{44}$, the lowest lateral cost in the 10 nm film at the 40 nm period is $0.378Y$ along [100] and $0.506Y$ along [110], against $0.372Y$ in the isotropic model. Stretching along [110] alone shears the cube axes, so $C_{44}$ adds to the cost.

**Variable stiffness.** Let the stiffness fall linearly by 30% of its midpoint value from $x=0$ to $x=1$, and retain the finite misfit and the change of site volume. For layers at $x=0.5$, the effective $B$ is 0.151, 0.197 and 0.240 eV on substrates matched to $x_s=0$, 0.5 and 1. On the first, $B<\Omega$ and a layer instability returns at this composition below about 110 K. The effective $B$ falls further as $x$ grows, and near $x=0.75$ the instability returns already below about 250 K. Complete removal for layers is therefore not robust to this correction, although the stability of layers at 750 K is. On the substrate matched to $x_s=0$ the softening also lowers the cost of lateral modes, so their thick-film threshold at $x=0.5$ lies above the constant-modulus value of 595 K. With a linear modulus, a linear lattice parameter and a fixed site volume, the effective $R$ at $x=0.5$ falls from 0.343 to 0.226. The mean-field threshold rises to about 730 K there and to about 740 K near $x=0.55$. Finite-strain terms are left out of these figures, so stability at 750 K on this substrate is marginal rather than established. With a much steeper slope of $-0.8$, equation (5) at $x=0.9$, $x_s=0$ gives $B(0.68-1.44)=-0.15$ eV: here strain promotes instability.

**Short-range correlations.** Give each unlike pair the energy $\Omega/z_n$, with $z_n=12$ neighbours. In the quasi-chemical approximation at $x=1/2$, correlations fall by a factor $t=\tanh[\Omega/(2z_nk_BT)]$ per bond. There are $z_n(z_n-1)^{n-1}$ sites at distance $n$ on the corresponding tree. Summing the correlations and inverting gives

$$
f''=4k_BT\,\frac{1-(z_n-1)t}{1+t}.
$$

Below the pole of the sum this expression is used by continuation; at 500 and 1000 K it agrees within 0.0002 eV with direct minimization over the pair number. The critical temperature without strain falls from 986 to 902 K. The tree ignores the closed triangles of the fcc lattice, on which the same pair model orders near 800 K, so 902 K still lies too high. For the cheapest lateral mode it falls from 562 to 374 K, a much larger change. For small $t$ the correlations raise $f''$ by about $\Omega^2/(z_nk_BT)$, which is larger, and varies faster with temperature, at the lower threshold temperature set by strain. With this pair energy, the predicted instability at 500 K and $x=1/2$ does not survive. As $T\to0$ the chemical curvature at $x=1/2$ tends to $-20k_BT$, so $D$ becomes positive again there, while compositions nearer the pure ends remain unstable. In this approximation the unstable temperature range at $x=1/2$ runs from about 125 K to 374 K.

This estimate is one limiting case, because it puts all of $\Omega$ into the bonds and lets small clusters form free of coherency strain. In the isotropic continuum the bulk cost is $B$ at every wavelength, so a part $Bx(1-x)$ of the mixing energy does not depend on local order. The pair energy is then $(\Omega-B)/z_n$, which is small here, and the term $-2B$ enters $f''$ uncorrected. The two thresholds become 984 and 559 K, and the instability at 500 K remains. The shift for the cheapest lateral mode is thus about 190 K in one limit and 3 K in the other. Deciding between them requires the strain energy of atomic-scale clusters.

**Composition gradients.** For nearest-neighbour bonds, the average of $\cos(\mathbf q\cdot\mathbf r)$ over the twelve neighbours is $1-q^2a^2/12$ at small $q$. The lateral and depth gradients of $e^{-kz}\cos kx_1$ together replace $q^2$ by $2k^2$. The added curvature is $\Omega k^2a^2/3=0.0005$ eV, which lowers the mean-field $T_c$ by 1.4 K. Missing bonds and segregation at the surface are not included.

**Loss of coherency.** A misfit dislocation becomes favourable when the work of the misfit stress, $Y\epsilon hb/2$, equals its line energy. For a 60° line with Burgers length $b=a/\sqrt2$, the estimate used is

$$
\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}\left[\ln\frac hb+1\right].
$$

With $\mu=(C_{11}-C_{12})/2$ it gives $\epsilon\approx0.010$, or a composition amplitude near 0.13. Averages of the shear modulus that include $C_{44}$ raise these to about 0.012–0.013 and 0.16–0.18. The added 1 is a conventional core energy, and the estimate treats the strain as uniform. Small fluctuations can remain coherent, while strongly separated regions may not. The same limit applies to the mean misfit. A 10 nm film with $x=0.5$ on a substrate matched to $x_s=0$ or 1 has a misfit near 0.0375, well beyond the limit, and stays coherent only if dislocations are slow to form.

## Use for real films

GaAs–GaSb alloys have a bulk miscibility gap, and homogeneous films can be grown inside it. With constant moduli, the model shows that coherency strain can account for stability at 750 K, but it does not show that strain, rather than slow diffusion, is the cause in a given film. For the lateral mode, short-range correlations lower $T_c$ by about 190 K if all of $\Omega$ lies in the bonds, but by only a few kelvin if the part $B$ is independent of local order. Composition-dependent stiffness on a substrate matched to $x_s=0$ raises the thick-film threshold at $x=0.5$ by about 135 K. During growth, mobile surface atoms, surface steps and undulations also break the flat-surface assumption, and their effect is not sized here. Equation (12) with $R=(1-\nu)/2$ is a conservative mean-field screen for coherent, flat (001) films with $2C_{44}\ge C_{11}-C_{12}$ and nearly constant moduli. It is not a guarantee for relaxed or rough films, or for misfitting films whose stiffness changes with composition as much as in the example above. The remaining digits are in the numerical output.

## Values computed for the example and the checks

```
interaction Omega: 0.170 eV
lattice slope eta: 0.075
lattice parameter: 0.59 nm
C11, C12, C44: 105, 48, 52 GPa
film thickness h: 10.0 nm
lateral period: 40.0 nm
site volume v: 0.05134 nm^3
Poisson ratio nu: 0.3137
Young modulus E: 74.88 GPa
biaxial modulus Y: 109.11 GPa
coherency energy B: 0.1967 eV
wavenumber k: 0.1571 1/nm
k h: 1.5708
R depth-uniform: 0.4752
R cheapest in film: 0.3715
R thick-film limit: 0.3431
Omega-BR, no strain: 0.1700 eV
Tc, no strain: 986.4 K
Omega-BR, layers: -0.0267 eV
Tc, layers: none
Omega-BR, uniform lateral: 0.0765 eV
Tc, uniform lateral: 444.0 K
Omega-BR, cheapest lateral: 0.0969 eV
Tc, cheapest lateral: 562.4 K
Omega-BR, thick-film limit: 0.1025 eV
Tc, thick-film limit: 594.8 K
unstable x, no strain, 500 K: 0.149 to 0.851
unstable x, layers, 500 K: none
unstable x, uniform lateral, 500 K: none
unstable x, cheapest lateral, 500 K: 0.333 to 0.667
unstable x, thick-film limit, 500 K: 0.300 to 0.700
unstable x, no strain, 750 K: 0.255 to 0.745
unstable x, layers, 750 K: none
unstable x, uniform lateral, 750 K: none
unstable x, cheapest lateral, 750 K: none
unstable x, thick-film limit, 750 K: none
eta removing layer instability at all T: 0.0697
eta removing thick-film instability at all T: 0.1190
cubic lowest cost/Y, film, [100]: 0.3780
cubic lowest cost/Y, film, [110]: 0.5055
cubic lowest cost/Y, thick, [100]: 0.3431
cubic lowest cost/Y, thick, [110]: 0.4880
relative stiffness change, x=0 to 1: -0.30
corrected layer B at x=0.5, substrate x=0.0: 0.1513 eV
corrected layer B at x=0.5, substrate x=0.5: 0.1967 eV
corrected layer B at x=0.5, substrate x=1.0: 0.2398 eV
counterexample layer B (slope -0.8, x=0.9, xs=0): -0.1495 eV
quasi-chemical Tc, no strain: 901.7 K
quasi-chemical Tc, cheapest lateral: 374.3 K
gradient curvature, cheapest lateral: 0.000487 eV
gradient lowering of Tc: 1.41 K
dislocation strain limit: 0.00973
corresponding composition amplitude: 0.1297
```
